# Moment-Corrected Matsubara Sums of the Local Green Function: a numerical check

```python
"""Tail-corrected Matsubara sums of a local Green function.

Result under test: for K = H(k) - mu, mesh average <...>, moments M_p = <K^p>,
G(iw) = <(iw - K)^-1>, w_n = (2n+1) pi T, and N positive frequencies with
their negatives,
  rho_N = 1/2 - M_1/(4T) + T sum [G - 1/(iw) - M_1/(iw)^2]
  W_N = M_1/2 - M_2/(4T) + T sum [iw G - 1 - M_1/(iw) - M_2/(iw)^2]
converge to <f(K)> and <K f(K)> (f: Fermi function) with errors of order N^-3.
T is k_B times temperature; energies are in eV; all results are per spin.
"""
import numpy as np
from scipy.special import digamma, expit

EPS1, EPS2 = 0.0, 1.0      # orbital energies
T1, T2 = 0.5, 0.2          # nearest-neighbour hoppings
V0, V1 = 0.3, 0.2          # on-site and x-neighbour hybridization
MU, TEMP = -0.2, 0.05
MESH, NMAX = 32, 512
ID = np.eye(2)


def k_matrices(mesh):
    """H(k) - mu on a uniform mesh x mesh grid."""
    k = 2 * np.pi * np.arange(mesh) / mesh
    kx, ky = [a.ravel() for a in np.meshgrid(k, k, indexing="ij")]
    band = 2 * (np.cos(kx) + np.cos(ky))
    h = np.zeros((mesh**2, 2, 2), complex)
    h[:, 0, 0] = EPS1 - T1 * band
    h[:, 1, 1] = EPS2 - T2 * band
    h[:, 0, 1] = V0 + 2j * V1 * np.sin(kx)
    h[:, 1, 0] = h[:, 0, 1].conj()
    return h - MU * ID


def moment(kmat, p):
    return np.linalg.matrix_power(kmat, p).mean(axis=0)


def local_green(kmat, w, sigma=0.0):
    return np.linalg.inv(1j * w * ID - kmat - sigma).mean(axis=0)


def dagger(a):
    return np.swapaxes(a.conj(), -1, -2)


def trace(a):
    return np.trace(a, axis1=-2, axis2=-1).real


def fermi_reference(kmat, temp):
    """Density and energy matrices by diagonalization."""
    x, u = np.linalg.eigh(kmat)
    f = expit(-x / temp)
    rho = np.einsum("kai,ki,kbi->ab", u, f, u.conj()) / len(x)
    wmat = np.einsum("kai,ki,kbi->ab", u, x * f, u.conj()) / len(x)
    return rho, wmat


def matsubara_sums(kmat, temp, nmax, m1, m2):
    """Sums for N = 1..nmax: bare, and corrected density and energy,
    plus the energy with only its 1/(iw) term treated."""
    w = (2 * np.arange(nmax) + 1) * np.pi * temp
    g = np.array([local_green(kmat, wn) for wn in w])
    a = 1j * w[:, None, None] * g - ID
    bare = temp * np.cumsum(g + dagger(g), axis=0)
    bare_e = temp * np.cumsum(a + dagger(a), axis=0)
    inv2 = 2 * temp * np.cumsum(1 / w**2)[:, None, None]
    rho = ID / 2 - m1 / (4 * temp) + bare + m1 * inv2
    wmat = m1 / 2 - m2 / (4 * temp) + bare_e + m2 * inv2
    return bare, rho, wmat, m1 / 2 + bare_e


def moments_from_tail(kmat, w, sigma=0.0):
    """First two moments read off G at one very high frequency."""
    x = (1j * w)**2 * (1j * w * local_green(kmat, w, sigma) - ID)
    return (x - dagger(x)) / (2j * w), (x + dagger(x)) / 2


# Analytic frequency sums against long explicit sums
w_long = (2 * np.arange(1000000) + 1) * np.pi * TEMP
for fraction in (0.02, 0.1, 0.37):
    tau = fraction / TEMP
    assert abs(2 * TEMP * np.sum(np.sin(w_long * tau) / w_long) - 0.5) < 1e-4
assert abs(2 * TEMP * np.sum(1 / w_long**2) - 1 / (4 * TEMP)) < 1e-5

# Moments: zone average, real-space hoppings, and high-frequency G
kmat = k_matrices(MESH)
m1, m2, m3, m4 = [moment(kmat, p) for p in (1, 2, 3, 4)]
onsite = np.array([[EPS1 - MU, V0], [V0, EPS2 - MU]])
hop_x = np.array([[-T1, V1], [-V1, -T2]])
hop_y = np.diag([-T1, -T2])
blocks = [onsite, hop_x, hop_x.T, hop_y, hop_y.T]
m2_real_space = sum(b @ b.T for b in blocks)
assert np.allclose(m1, onsite, atol=1e-12)
assert np.allclose(m2, m2_real_space, atol=1e-12)
tail1, tail2 = moments_from_tail(kmat, 1000.0)
assert np.allclose(tail1, m1, atol=1e-4)
assert np.allclose(tail2, m2, atol=1e-4)
k3, k2 = k_matrices(3), k_matrices(2)
assert np.allclose(moment(k3, 1), m1, atol=1e-12)
assert np.allclose(moment(k3, 2), m2, atol=1e-12)
m2_aliased = moment(k2, 2)
assert abs(trace(m2_aliased - m2)) > 0.1

# Moments in the presence of a frequency-dependent self-energy
s_inf, s_one, pole = np.diag([0.4, 0.2]), np.diag([0.5, 0.3]), 0.3
w_high = 1000.0
sigma = s_inf + s_one / (1j * w_high - pole)
sig1, sig2 = moments_from_tail(kmat, w_high, sigma)
assert np.allclose(sig1, moment(kmat + s_inf, 1), atol=1e-4)
assert np.allclose(sig2, moment(kmat + s_inf, 2) + s_one, atol=1e-4)

# Frequency sums against diagonalization
rho_ref, w_ref = fermi_reference(kmat, TEMP)
bare, rho, wmat, w_plain = matsubara_sums(kmat, TEMP, NMAX, m1, m2)
assert np.allclose(rho[-1], rho_ref, atol=1e-6)
assert np.allclose(wmat[-1], w_ref, atol=1e-6)
miss_plain = trace(rho_ref - ID / 2 - bare)
miss_rho = trace(rho_ref - rho)
miss_w_plain = trace(w_ref - w_plain)
miss_w = trace(w_ref - wmat)

# Rigorous bounds for every N, then leading coefficients and powers
eig = np.linalg.eigvalsh(kmat)
abs3 = np.sum(np.abs(eig)**3) / len(eig)
n_all = np.arange(1, NMAX + 1)
cubic = 1 / (24 * np.pi**4 * TEMP**3 * n_all**3)
linear = 1 / (2 * np.pi**2 * TEMP * n_all)
assert np.all(np.abs(miss_rho) <= abs3 * cubic + 1e-11)
assert np.all(miss_w >= -1e-11)
assert np.all(miss_w <= trace(m4) * cubic + 1e-11)
lead_plain = -trace(m1) * linear[-1]
lead_rho = trace(m3) * cubic[-1]
assert abs(miss_plain[-1] / lead_plain - 1) < 0.01
assert abs(miss_rho[-1] / lead_rho - 1) < 0.01
assert abs(miss_w_plain[-1] / (-trace(m2) * linear[-1]) - 1) < 0.01
assert abs(miss_w[-1] / (trace(m4) * cubic[-1]) - 1) < 0.01
half = NMAX // 2 - 1
power_plain = np.log2(abs(miss_plain[half] / miss_plain[-1]))
power_rho = np.log2(abs(miss_rho[half] / miss_rho[-1]))
power_w = np.log2(abs(miss_w[half] / miss_w[-1]))
assert abs(power_plain - 1) < 0.02
assert abs(power_rho - 3) < 0.02 and abs(power_w - 3) < 0.02

# Same cutoff energy at twice the temperature gives the same error
rho_hot_ref, _ = fermi_reference(kmat, 2 * TEMP)
rho_hot = matsubara_sums(kmat, 2 * TEMP, NMAX // 2, m1, m2)[1]
miss_hot = trace(rho_hot_ref - rho_hot[-1])
assert abs(miss_hot / miss_rho[-1] - 1) < 0.01

# Frequencies for a chosen density error: plain from the leading term,
# corrected from the bound, so sufficient but not the smallest possible
target = 1e-6
n_corr = int(np.ceil((abs3 / (24 * np.pi**4 * TEMP**3 * target))**(1 / 3)))
assert n_corr <= NMAX and abs(miss_rho[n_corr - 1]) <= target
n_plain = int(np.ceil(abs(trace(m1)) / (2 * np.pi**2 * TEMP * target)))
arg = n_plain + 0.5 + 1j * eig / (2 * np.pi * TEMP)
err_plain = abs(np.sum(digamma(arg).imag)) / (np.pi * len(eig))
assert abs(err_plain / target - 1) < 0.01

# A wrong second moment restores a 1/N error in the energy
w_bad = matsubara_sums(kmat, TEMP, NMAX, m1, m2_aliased)[2]
bad_error = trace(w_bad[-1] - w_ref)
bad_lead = -trace(m2_aliased - m2) * linear[-1]
assert abs(bad_error / bad_lead - 1) < 0.01

# Remaining k-mesh error, which no frequency correction touches
n_coarse = trace(fermi_reference(k3, TEMP)[0])
n_fine = trace(fermi_reference(k_matrices(256), TEMP)[0])
n_ref = trace(rho_ref)

print(f"orbital energies: {EPS1}, {EPS2} eV; mu = {MU} eV; T = {TEMP} eV")
print(f"hoppings t1, t2: {T1}, {T2} eV; hybridization v0, v1: {V0}, {V1} eV")
print(f"mesh: {MESH} x {MESH}; largest N: {NMAX}")
for name, mat, unit in (("M1", m1, "eV"), ("M2", m2, "eV^2")):
    print(f"{name} elements 11, 22, 12: {mat[0, 0].real:.4f}, "
          f"{mat[1, 1].real:.4f}, {mat[0, 1].real:.4f} {unit}")
print(f"tr M1 = {trace(m1):.4f} eV; tr M2 = {trace(m2):.4f} eV^2")
print(f"tr M3 = {trace(m3):.4f} eV^3; tr M4 = {trace(m4):.4f} eV^4")
print(f"tr <|K|^3> = {abs3:.4f} eV^3")
print(f"density, diagonalization: {n_ref:.8f} per cell and spin")
print(f"density, corrected sum, N={NMAX}: {trace(rho[-1]):.8f}")
print(f"bare sum of tr G, N={NMAX}: {trace(bare[-1]):.6f}")
print(f"rho elements 11, 22, 12: {rho_ref[0, 0].real:.6f}, "
      f"{rho_ref[1, 1].real:.6f}, {rho_ref[0, 1].real:.6f}")
print(f"tr <K f(K)>, diagonalization: {trace(w_ref):.8f} eV")
print(f"tr <K f(K)>, corrected sum, N={NMAX}: {trace(wmat[-1]):.8f} eV")
print(f"band energy tr <H f>: {trace(w_ref) + MU * n_ref:.6f} eV")
print("exact minus sum; plain = only the 1/(iw) term treated")
print("N | density plain | density corrected | energy plain, corrected (eV)")
for n in (8, 16, 32, 64, 128, 256, 512):
    i = n - 1
    print(f"{n} | {miss_plain[i]:.3e} | {miss_rho[i]:.3e} | "
          f"{miss_w_plain[i]:.3e}, {miss_w[i]:.3e}")
print(f"leading-term density error, plain, N={NMAX}: {lead_plain:.3e}")
print(f"leading-term density error, corrected, N={NMAX}: {lead_rho:.3e}")
print(f"density error bound, corrected, N={NMAX}: {abs3 * cubic[-1]:.3e}")
print(f"decay powers, density plain, corrected: {power_plain:.3f}, "
      f"{power_rho:.3f}; energy corrected: {power_w:.3f}")
print(f"cutoff 2 pi T N at N={NMAX}: {2 * np.pi * TEMP * NMAX:.2f} eV")
print(f"density error at T={2 * TEMP} eV, N={NMAX // 2}: {miss_hot:.3e}")
print(f"N for density error {target:.0e}: plain {n_plain}, "
      f"corrected {n_corr}")
print(f"actual corrected error at N={n_corr}: {miss_rho[n_corr - 1]:.3e}")
print(f"tr M2 from 3x3 mesh: {trace(moment(k3, 2)):.4f} eV^2; "
      f"from 2x2 mesh: {trace(m2_aliased):.4f} eV^2")
print(f"energy sum minus exact with 2x2 M2, N={NMAX}: {bad_error:.3e} eV")
print(f"density on 3x3 mesh: {n_coarse:.6f}; on 256x256: {n_fine:.8f}")
print(f"mesh error of density, {MESH}x{MESH}: {n_ref - n_fine:.3e}")
print("all tests passed")
```

Running it gives:

```
orbital energies: 0.0, 1.0 eV; mu = -0.2 eV; T = 0.05 eV
hoppings t1, t2: 0.5, 0.2 eV; hybridization v0, v1: 0.3, 0.2 eV
mesh: 32 x 32; largest N: 512
M1 elements 11, 22, 12: 0.2000, 1.2000, 0.3000 eV
M2 elements 11, 22, 12: 1.2100, 1.7700, 0.4200 eV^2
tr M1 = 1.4000 eV; tr M2 = 2.9800 eV^2
tr M3 = 3.6260 eV^3; tr M4 = 8.1750 eV^4
tr <|K|^3> = 4.7378 eV^3
density, diagonalization: 0.46611722 per cell and spin
density, corrected sum, N=512: 0.46611713
bare sum of tr G, N=512: -0.531112
rho elements 11, 22, 12: 0.434407, 0.031710, -0.082618
tr <K f(K)>, diagonalization: -0.36093879 eV
tr <K f(K)>, corrected sum, N=512: -0.36093900 eV
band energy tr <H f>: -0.454162 eV
exact minus sum; plain = only the 1/(iw) term treated
N | density plain | density corrected | energy plain, corrected (eV)
8 | -1.585e-01 | 1.856e-02 | -3.353e-01, 4.166e-02
16 | -8.583e-02 | 2.801e-03 | -1.823e-01, 6.306e-03
32 | -4.395e-02 | 3.709e-04 | -9.351e-02, 8.360e-04
64 | -2.212e-02 | 4.709e-05 | -4.707e-02, 1.061e-04
128 | -1.108e-02 | 5.909e-06 | -2.358e-02, 1.332e-05
256 | -5.540e-03 | 7.393e-07 | -1.179e-02, 1.667e-06
512 | -2.770e-03 | 9.244e-08 | -5.897e-03, 2.084e-07
leading-term density error, plain, N=512: -2.771e-03
leading-term density error, corrected, N=512: 9.245e-08
density error bound, corrected, N=512: 1.208e-07
decay powers, density plain, corrected: 1.000, 3.000; energy corrected: 3.000
cutoff 2 pi T N at N=512: 160.85 eV
density error at T=0.1 eV, N=256: 9.244e-08
N for density error 1e-06: plain 1418497, corrected 254
actual corrected error at N=254: 7.569e-07
tr M2 from 3x3 mesh: 2.9800 eV^2; from 2x2 mesh: 3.9800 eV^2
energy sum minus exact with 2x2 M2, N=512: -1.979e-03 eV
density on 3x3 mesh: 0.555395; on 256x256: 0.46617490
mesh error of density, 32x32: -5.768e-05
all tests passed
```
